# Lateral Potential of One Trapped Electron between Grounded Planes: a numerical check

```python
"""
Result under test: a charge q at height z0 between grounded planes z=0, z=d
in a uniform dielectric eps has the potential
  phi = q/(pi eps d) sum_n sin(n pi z0/d) sin(n pi z/d) K0(n pi rho/d),
and far away
  phi -> q/(pi eps sqrt(2 d rho)) sin(pi z0/d) sin(pi z/d) exp(-pi rho/d).
rho: lateral distance; K0: modified Bessel function of the second kind.
The reduced potential g = 4 pi eps phi/q has the unit 1/length.
The independent reference is the sum over image charges.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import k0

pi = np.pi


def image_sum(rho, z, z0, d, count=20000):
    """Reduced potential from charges +1 at z0+2md and -1 at -z0+2md."""
    shift = 2 * d * np.arange(-count, count + 1)
    r2 = np.asarray(rho, float)[..., None] ** 2
    height = np.asarray(z, float)[..., None]
    plus = 1 / np.sqrt(r2 + (height - z0 - shift) ** 2)
    minus = 1 / np.sqrt(r2 + (height + z0 - shift) ** 2)
    return np.sum(plus - minus, axis=-1)


def bessel_series(rho, z, z0, d, terms=300):
    k = np.arange(1, terms + 1) * pi / d
    return 4 / d * np.sum(np.sin(k * z0) * np.sin(k * z) * k0(k * rho))


def leading_form(rho, z, z0, d):
    return (4 / np.sqrt(2 * d * rho) * np.sin(pi * z0 / d)
            * np.sin(pi * z / d) * np.exp(-pi * rho / d))


def higher_mode_bound(rho_over_d):
    """Upper bound on all modes n>=2 relative to the mode n=1."""
    y = np.exp(-pi * rho_over_d)
    return (1 + y) / (1 - y) ** 3 - 1


# Series against images, lengths in units of d
worst_series = 0.0
for rho in (0.1, 0.5, 1.0, 2.0):
    for z, z0 in ((0.1, 0.1), (0.3, 0.8), (0.5, 0.5)):
        reference = float(image_sum(rho, z, z0, 1.0))
        error = abs(bessel_series(rho, z, z0, 1.0) / reference - 1)
        worst_series = max(worst_series, error)
assert worst_series < 1e-5

# Sine projection of the image potential gives 2 sin(k z0) K0(k rho)
nodes, weights = np.polynomial.legendre.leggauss(60)
z_nodes, z_weights = (nodes + 1) / 2, weights / 2
profile = image_sum(0.4, z_nodes, 0.3, 1.0, 4000)
for n in (1, 2, 3):
    projected = np.sum(z_weights * np.sin(n * pi * z_nodes) * profile)
    expected = 2 * np.sin(n * pi * 0.3) * k0(n * pi * 0.4)
    assert abs(projected - expected) < 1e-6

# Integral representation, unit flux at the origin and two-sided bound of K0
for x in (0.5, 1.0, 3.0, 10.0):
    integral = quad(lambda t: np.exp(-x * np.cosh(t)), 0, 8,
                    epsabs=1e-14, epsrel=1e-11)[0]
    envelope = np.sqrt(pi / (2 * x)) * np.exp(-x)
    assert abs(integral / k0(x) - 1) < 1e-7
    assert envelope * (1 - 1 / (8 * x)) < integral < envelope
tiny = 1e-4
flux = -tiny * (k0(1.01 * tiny) - k0(0.99 * tiny)) / (0.02 * tiny)
assert abs(flux - 1) < 1e-3   # centred difference: error about 3e-5

# Bound on everything beyond the first mode, measured with images
for rho in (0.5, 1.0, 2.0):
    for z, z0 in ((0.1, 0.1), (0.1, 0.9), (0.3, 0.4), (0.5, 0.5)):
        first = 4 * np.sin(pi * z) * np.sin(pi * z0) * k0(pi * rho)
        relative_rest = float(image_sum(rho, z, z0, 1.0)) / first - 1
        assert abs(relative_rest) < higher_mode_bound(rho)

# Decay rate from images alone, after removal of the square-root prefactor.
# At finite distance it may differ from pi by the corrections to K0 and by
# the higher modes; rate_limit is an upper bound on that difference.
far2, far3, far4 = (float(image_sum(r, 0.3, 0.4, 1.0, 200000))
                    for r in (2.0, 3.0, 4.0))
near_rate = -np.log(np.sqrt(3.0) * far3 / (np.sqrt(2.0) * far2))
measured_rate = -np.log(np.sqrt(4.0) * far4 / (np.sqrt(3.0) * far3))
plain_rate = -np.log(far4 / far3)


def rate_limit(near, far):
    low = [np.log((1 - 1 / (8 * pi * r)) * (1 - higher_mode_bound(r)))
           for r in (near, far)]
    high = [np.log(1 + higher_mode_bound(r)) for r in (near, far)]
    return max(high[1] - low[0], high[0] - low[1])


limit = rate_limit(3.0, 4.0)
assert abs(near_rate - pi) < rate_limit(2.0, 3.0)
assert abs(measured_rate - pi) < limit
assert abs(measured_rate - pi) < abs(near_rate - pi)
assert abs(plain_rate - pi) > 5 * limit

# Area integral of the potential, z=0.3 and z0=0.6
r_nodes, r_weights = 3 * (nodes + 1), 3 * weights
area = np.sum(r_weights * 2 * pi * r_nodes
              * image_sum(r_nodes, 0.3, 0.6, 1.0, 4000))
assert abs(area / (4 * pi * 0.3 * 0.4) - 1) < 1e-4


def layered_modes(thickness, eps, screening=None, per_layer=160):
    """Finite elements for -(eps u')' + eps u/lambda^2 = kappa^2 eps u,
    u=0 at both ends, integral of eps u^2 equal to one."""
    if screening is None:
        screening = [np.inf] * len(eps)
    h = np.repeat(np.array(thickness) / per_layer, per_layer)
    e = np.repeat(np.array(eps, float), per_layer)
    s = np.repeat(1 / np.array(screening, float) ** 2, per_layer)
    size = len(h) + 1
    stiff, mass = np.zeros((size, size)), np.zeros((size, size))
    for i in range(size - 1):
        block = e[i] * h[i] / 6 * np.array([[2, 1], [1, 2]])
        mass[i:i + 2, i:i + 2] += block
        stiff[i:i + 2, i:i + 2] += (
            e[i] / h[i] * np.array([[1, -1], [-1, 1]]) + s[i] * block)
    values, vectors = eigh(stiff[1:-1, 1:-1], mass[1:-1, 1:-1])
    grid = np.concatenate(([0], np.cumsum(h)))[1:-1]
    return np.sqrt(values), vectors, grid


def layered_energy(modes, rho, z0, coulomb):
    """Energy of a second electron at the height z0 of the first."""
    kappa, vectors, grid = modes
    site = np.argmin(abs(grid - z0))
    assert abs(grid[site] - z0) < 1e-8
    return 2 * coulomb * np.sum(vectors[site] ** 2 * k0(kappa * rho))


def top_value(kappa, thickness, eps):
    """Transfer of (u, eps u') through all layers, starting at u=0."""
    u, w = 0.0, 1.0
    for t, e in zip(thickness, eps):
        c, s = np.cos(kappa * t), np.sin(kappa * t)
        u, w = u * c + w * s / (e * kappa), -e * kappa * u * s + w * c
    return u


# Worked cell: rough values for a planar oxide/nitride/oxide memory
stack = [4.0, 6.0, 6.0]          # nm, from channel to gate
stack_eps = [3.9, 7.0, 3.9]
d = sum(stack)
z0 = stack[0] + stack[1] / 2
eps_r = d / sum(t / e for t, e in zip(stack, stack_eps))
coulomb_vac = const.e / (4 * pi * const.epsilon_0) * 1e9   # V nm
coulomb = coulomb_vac / eps_r
half_gate = 20.0                 # nm


def energy(rho):
    return coulomb * bessel_series(rho, z0, z0, d)


# Neglected: permittivity contrast and the state of the silicon channel
eps_si, screen_length, si_screened = 11.7, 1.0, 10.0
doping, bending = 1e18, 0.9      # cm^-3, V
depletion = 1e9 * np.sqrt(2 * eps_si * const.epsilon_0 * bending
                          / (const.e * doping * 1e6))
uniform = layered_modes([d], [eps_r])
ono = layered_modes(stack, stack_eps)
screened = layered_modes([si_screened, d], [eps_si, eps_r],
                         [screen_length, np.inf])
depleted = layered_modes([depletion, d], [eps_si, eps_r])
u_uniform = layered_energy(uniform, half_gate, z0, coulomb_vac)
u_ono = layered_energy(ono, half_gate, z0, coulomb_vac)
u_screened = layered_energy(screened, half_gate, si_screened + z0,
                            coulomb_vac)
u_depleted = layered_energy(depleted, half_gate, depletion + z0,
                            coulomb_vac)
assert abs(u_uniform / energy(half_gate) - 1) < 2e-3
for modes, t, e in ((ono, stack, stack_eps),
                    (depleted, [depletion, d], [eps_si, eps_r])):
    kappa = modes[0][0]
    root = brentq(top_value, 0.95 * kappa, 1.05 * kappa, args=(t, e))
    assert abs(root / kappa - 1) < 1e-3


def screened_condition(kappa):
    s = np.sqrt(1 / screen_length ** 2 - kappa ** 2)
    return (eps_si * s * np.sin(kappa * d)
            + eps_r * kappa * np.cos(kappa * d))


root = brentq(screened_condition, 0.5 * pi / d, pi / d)
assert abs(root / screened[0][0] - 1) < 1e-3
assert ono[0][0] < pi / d and depleted[0][0] < screened[0][0] < pi / d

# Neglected: finite gate; if the same dielectric fills all the space above
# the channel in place of the gate, only one image remains
no_gate = coulomb * (1 / half_gate - 1 / np.hypot(half_gate, 2 * z0))
assert no_gate > energy(half_gate)

# Neglected: other trapped electrons, and the fields they all produce
sheet = 5e12                     # cm^-2
sheet_nm = sheet * 1e-14
spacing = 1 / np.sqrt(sheet_nm)
sheet_potential = 4 * pi * coulomb * sheet_nm * z0 * (d - z0) / d
sheet_field = sheet_potential / z0          # V/nm
charges = z0 + 2 * d * np.arange(-20000, 20001)
own_field = 2 * coulomb * np.sum(np.sign(charges) / charges ** 2)
step = 1e-3
slope = coulomb * float(image_sum(0.0, step, z0, d)) / step
assert abs(slope / own_field - 1) < 1e-4
breakdown = 10.0                 # MV/cm, rough

# Neglected: tunnelling to the channel, and thermal emission from the trap
# (estimated without lowering of the barrier by the field)
temperature = 85 + const.zero_Celsius
kT = const.k * temperature / const.e
thermal_radius = brentq(lambda r: energy(r) - kT, 0.5, 40.0)
trap_depth, oxide_barrier, mass_ratio, attempt = 1.5, 2.5, 0.5, 1e13


def wkb_rate(path, barrier):
    height = barrier - sheet_field * path
    return 2e-9 * np.sqrt(2 * mass_ratio * const.m_e * const.e
                          * height) / const.hbar


exponent = (quad(wkb_rate, 0, stack[1] / 2, args=(trap_depth,))[0]
            + quad(wkb_rate, stack[1] / 2, z0, args=(oxide_barrier,))[0])
log_tunnel = exponent / np.log(10) - np.log10(attempt)
log_thermal = trap_depth / kT / np.log(10) - np.log10(attempt)

print(f"Series vs images, worst relative error: {worst_series:.1e}")
print("Decay rate times d from images, square root removed:")
print(f"from 2d to 3d: {near_rate:.4f}; from 3d to 4d: {measured_rate:.4f}")
print(f"Allowed difference from pi, 3d to 4d: {limit:.4f}")
print(f"3d to 4d, square root kept: {plain_rate:.4f}; pi = {pi:.4f}")
print(f"Layers oxide/nitride/oxide: {stack} nm")
print(f"Layer relative permittivities: {stack_eps}")
print(f"Thickness d = {d:.1f} nm, trap height z0 = {z0:.1f} nm")
print(f"Equivalent relative permittivity: {eps_r:.3f}")
print(f"e/(4 pi eps) in the dielectric: {coulomb:.4f} V nm")
print(f"Decay length d/pi: {d / pi:.3f} nm")
print(f"sin^2(pi z0/d): {np.sin(pi * z0 / d) ** 2:.4f}")
print("Second-electron energy U at z=z0, in meV:")
print("rho (nm) | series | leading form | leading/series | bare Coulomb")
for rho in (4.0, 8.0, 16.0, 20.0, 32.0, 48.0):
    full = 1e3 * energy(rho)
    lead = 1e3 * coulomb * leading_form(rho, z0, z0, d)
    print(f"{rho:4.0f} | {full:.4g} | {lead:.4g} | {lead / full:.4f}"
          f" | {1e3 * coulomb / rho:.4g}")
print(f"Bound on modes n>=2 at 16 nm, relative to n=1: "
      f"{higher_mode_bound(16.0 / d):.4f}")
print(f"kT at 85 C: {1e3 * kT:.2f} meV; U = kT at {thermal_radius:.2f} nm")
print(f"Silicon relative permittivity: {eps_si}")
print(f"Channel screening length: {screen_length:.1f} nm")
print(f"Doping {doping:.0e} cm^-3, band bending {bending:.1f} V")
print(f"Depletion width: {depletion:.1f} nm")
print(f"Models: decay length (nm) | U at {half_gate:.0f} nm (meV)")
for name, modes, value in (("uniform, grounded", uniform, u_uniform),
                           ("layered, grounded", ono, u_ono),
                           ("uniform, screened Si", screened, u_screened),
                           ("uniform, depleted Si", depleted, u_depleted)):
    print(f"{name}: {1 / modes[0][0]:.3f} | {1e3 * value:.3f}")
print(f"Half gate length: {half_gate:.0f} nm")
print(f"U there, dielectric in place of gate: {1e3 * no_gate:.3f} meV")
print(f"Trapped sheet density: {sheet:.0e} cm^-2")
print(f"Mean electron spacing: {spacing:.2f} nm")
print(f"Sheet potential magnitude at z0: {sheet_potential:.3f} V")
print(f"Sheet field at channel, uniform eps: {10 * sheet_field:.3f} MV/cm")
print(f"One-electron field at channel: {10 * own_field:.3f} MV/cm")
print(f"Rough oxide breakdown field: {breakdown:.0f} MV/cm")
print(f"Trap depth {trap_depth} eV, oxide barrier {oxide_barrier} eV")
print(f"Tunnel mass {mass_ratio} m_e, attempt rate {attempt:.0e} 1/s")
print(f"WKB exponent with sheet field: {exponent:.1f}")
print(f"log10(tunnelling lifetime in s): {log_tunnel:.1f}")
print(f"log10(zero-field trap emission time in s, 85 C): {log_thermal:.1f}")
print("every check passed")
```

Output:

```
Series vs images, worst relative error: 1.7e-07
Decay rate times d from images, square root removed:
from 2d to 3d: 3.1366; from 3d to 4d: 3.1386
Allowed difference from pi, 3d to 4d: 0.0137
3d to 4d, square root kept: 3.2824; pi = 3.1416
Layers oxide/nitride/oxide: [4.0, 6.0, 6.0] nm
Layer relative permittivities: [3.9, 7.0, 3.9]
Thickness d = 16.0 nm, trap height z0 = 7.0 nm
Equivalent relative permittivity: 4.677
e/(4 pi eps) in the dielectric: 0.3079 V nm
Decay length d/pi: 5.093 nm
sin^2(pi z0/d): 0.9619
Second-electron energy U at z=z0, in meV:
rho (nm) | series | leading form | leading/series | bare Coulomb
   4 | 50.79 | 47.74 | 0.9400 | 76.98
   8 | 15.09 | 15.39 | 1.0199 | 38.49
  16 | 2.197 | 2.263 | 1.0298 | 19.24
  20 | 0.8988 | 0.9227 | 1.0266 | 15.4
  32 | 0.06788 | 0.06914 | 1.0185 | 9.622
  48 | 0.002409 | 0.002439 | 1.0127 | 6.415
Bound on modes n>=2 at 16 nm, relative to n=1: 0.1910
kT at 85 C: 30.86 meV; U = kT at 5.48 nm
Silicon relative permittivity: 11.7
Channel screening length: 1.0 nm
Doping 1e+18 cm^-3, band bending 0.9 V
Depletion width: 34.1 nm
Models: decay length (nm) | U at 20 nm (meV)
uniform, grounded: 5.093 | 0.899
layered, grounded: 6.105 | 1.441
uniform, screened Si: 5.222 | 0.991
uniform, depleted Si: 18.080 | 2.694
Half gate length: 20 nm
U there, dielectric in place of gate: 2.783 meV
Trapped sheet density: 5e+12 cm^-2
Mean electron spacing: 4.47 nm
Sheet potential magnitude at z0: 0.762 V
Sheet field at channel, uniform eps: 1.088 MV/cm
One-electron field at channel: 0.119 MV/cm
Rough oxide breakdown field: 10 MV/cm
Trap depth 1.5 eV, oxide barrier 2.5 eV
Tunnel mass 0.5 m_e, attempt rate 1e+13 1/s
WKB exponent with sheet field: 65.6
log10(tunnelling lifetime in s): 15.5
log10(zero-field trap emission time in s, 85 C): 8.1
every check passed
```
